# The memory window of a transistor with a ferroelectric gate

## Problem

An n-channel silicon transistor has a ferroelectric film in its gate. From gate to channel the stack is metal, ferroelectric of thickness $t=10$ nm, SiO$_2$ interlayer of thickness $t_i=1$ nm, and p-type silicon with acceptor density $N_A=10^{17}$ cm$^{-3}$ at 300 K. A positive gate pulse leaves the transistor with a low threshold voltage, a negative pulse with a high one. The difference is the memory window $M$.

The field $E$, polarization $P$ and displacement $D$ are counted positive from gate to channel. In the ferroelectric

$$D=\varepsilon E+P,\qquad |P|\le P_s ,$$

where $\varepsilon$ is the background permittivity, without the switching part. The hysteresis loop $P(E)$ is square: domains switch up only at $E=+E_c$ and down only at $E=-E_c$. No charge is trapped in the stack. Take $E_c=1$ MV/cm, $P_s=20$ µC/cm², a relative background permittivity of 30, and zero flat-band voltage.

(a) What is the largest possible window, whatever the write pulses? (b) When is it reached? (c) Can this stack reach it if the interlayer breaks down at roughly 10 MV/cm?

## First estimate by scaling

The ferroelectric offers two voltage scales. One is the voltage across the film at the coercive field. Since 1 MV/cm across 1 nm is 0.1 V,

$$E_c t = 1\ \text{MV/cm}\times 10\ \text{nm}=1\ \text{V}.$$

The other is the voltage that the polarization charge would produce across the film's background capacitance. With $\varepsilon E_c=2.656$ µC/cm²,

$$\frac{P_s t}{\varepsilon}=\frac{P_s}{\varepsilon E_c}\,E_c t=\frac{20}{2.656}\times 1\ \text{V}\approx 7.5\ \text{V}.$$

A film cannot hold a field far above $E_c$ against its own polarization, because its domains would switch. The smaller scale should therefore govern, and the window should be of order 1 V. Scaling does not supply the numerical factor, nor does it say whether the interlayer and the silicon contribute.

## Exact solution

**The voltage sum.** The gate voltage is the flat-band voltage plus the drops across silicon, interlayer and ferroelectric. Without charge at the internal boundaries, $D$ is the same in both insulators and at the silicon surface, so

$$V_G=V_{FB}+\psi_s+\frac{D\,t_i}{\varepsilon_i}+E\,t ,\tag{1}$$

where $\psi_s$ is the surface potential of the silicon. Threshold is defined by $\psi_s=2\varphi_B$, with $\varphi_B=(kT/q)\ln(N_A/n_i)$. For a rough $n_i=10^{10}$ cm$^{-3}$ this gives $2\varphi_B=0.833$ V.

**The displacement at threshold.** Let $\varphi(x)$ be the potential in the silicon, zero in the bulk, and $F=-d\varphi/dx$ the field. Multiplying Poisson's equation $\varepsilon_s\,dF/dx=\rho$ by $F$ gives $\varepsilon_s F\,dF/dx=-\rho\,d\varphi/dx$. Integration from the surface to the neutral bulk, where $F=0$, yields

$$\frac{D^2}{2\varepsilon_s}=-\int_0^{\psi_s}\!\rho\,d\varphi .$$

With Boltzmann carriers,

$$-\rho=qN_A\left(1-e^{-q\varphi/kT}\right)+\frac{q n_i^2}{N_A}\left(e^{q\varphi/kT}-1\right).$$

At $\psi_s=2\varphi_B$ the hole term integrates to $qN_A(2\varphi_B-kT/q)$, apart from a negligible exponential. In the electron term $n_i^2e^{2q\varphi_B/kT}=N_A^2$, so it integrates to $qN_A(kT/q)$, apart from terms smaller by $(n_i/N_A)^2$. The two thermal parts cancel:

$$D_{th}=\sqrt{2\varepsilon_s qN_A\,(2\varphi_B)}=0.166\ \text{µC/cm}^2 .$$

The interlayer then drops 0.048 V at threshold.

**What differs between the two states.** Both thresholds have the same $\psi_s$ and hence the same $D=D_{th}$. When equation (1) is written for each state and subtracted, everything but the last term cancels:

$$M=t\,(E_{high}-E_{low}),\tag{2}$$

where the two fields are those in the ferroelectric at the high and the low threshold.

**The upper bound.** Suppose that $E>E_c$. Then every domain has switched up, $P=+P_s$, and $D>\varepsilon E_c+P_s$. Likewise $E<-E_c$ requires $D<-(\varepsilon E_c+P_s)$. If $|D_{th}|<\varepsilon E_c+P_s$, neither can hold at threshold, so $|E|\le E_c$ whatever the write history. Equation (2) then gives

$$M\le 2E_c t .\tag{3}$$

If $|D_{th}|\ge\varepsilon E_c+P_s$, all domains point one way at threshold, $E$ has a single value, and $M=0$. The bound therefore holds in every case, and here it is

$$2\times 1\ \text{MV/cm}\times 10\ \text{nm}=2\ \text{V}.$$

This answers (a).

**When the bound is reached.** Start from full polarization $P=+P_s$ and lower the gate voltage. $P$ stays constant until $E=-E_c$, where $D=P_s-\varepsilon E_c$. From there the domains switch down gradually. If the field went beyond $-E_c$, more domains would switch, and each one that does so weakens the field. So $E$ stays at $-E_c$ while $D$ falls. This treats the field as laterally uniform and $P$ as the average over up and down domains, a limit taken up in the last section. The upward sweep from $P=-P_s$ is the mirror image, with $E$ held at $+E_c$ from $D=\varepsilon E_c-P_s$ upward. Threshold lies on both of these segments if

$$|D_{th}|\le P_s-\varepsilon E_c .$$

Here $0.166<20-2.656$, so the condition is met with room to spare. The thresholds are

$$V_T=V_{FB}+2\varphi_B+\frac{D_{th}t_i}{\varepsilon_i}\pm E_c t=(0.88\pm1.00)\ \text{V},$$

that is, $-0.12$ V and $1.88$ V. Doping and interlayer move both together and leave their difference alone, provided the write still reaches the displacement derived below; at fixed write pulses of $\pm4$ V the window falls to 1.59 V for a 1.5 nm interlayer and to 1.03 V for 2 nm. The low threshold is the one met on the downward sweep. A read that starts below it first switches domains down: swept upward from $-1.0$ V the threshold is $-0.06$ V, and from $-1.5$ V it is $+0.35$ V.

**Weak polarization.** If $P_s+|D_{th}|\le\varepsilon E_c$, no domain switches back before threshold. The fields are $E_{low}=(D_{th}-P_s)/\varepsilon$ and $E_{high}=(D_{th}+P_s)/\varepsilon$, so

$$M=\frac{2P_s t}{\varepsilon}.$$

For $P_s=1$ µC/cm², other parameters unchanged, this is $2\times(1/2.656)\times1$ V $=0.75$ V.

**A write that stops early.** Now let the write pulses reach only $D=\pm D_m$, with the ferroelectric held at $\pm E_c$ and partly switched. The positive pulse leaves $P=D_m-\varepsilon E_c$. On the way down $P$ is constant until the field reaches $-E_c$. If threshold comes first,

$$E_{low}=\frac{D_{th}-D_m}{\varepsilon}+E_c,\qquad E_{high}=\frac{D_{th}+D_m}{\varepsilon}-E_c ,$$

the second following from $P=-(D_m-\varepsilon E_c)$ after the negative pulse. Subtraction gives

$$M=2t\left(\frac{D_m}{\varepsilon}-E_c\right),\qquad \varepsilon E_c<D_m\le 2\varepsilon E_c-|D_{th}| .\tag{4}$$

The upper limit on $D_m$ is the requirement that both fields stay within $\pm E_c$. The full window needs

$$D_m\ge 2\varepsilon E_c+|D_{th}|=5.48\ \text{µC/cm}^2 ,$$

which means 15.9 MV/cm in the SiO$_2$. This exceeds the assumed breakdown field, so the answer to (c) is no. At 10 MV/cm the displacement is 3.453 µC/cm², and equation (4) gives

$$M=2\times\left(\frac{3.453}{2.656}-1\right)\times 1\ \text{V}=0.60\ \text{V}.$$

This is a difference of two similar numbers. Each further 1 MV/cm tolerated by the interlayer adds $2t\,\varepsilon_i/\varepsilon$ per unit field, or $2\times(3.9/30)\times1$ V $=0.26$ V, so a rough breakdown field yields only a rough window.

## Comparison

The scaling estimate chose the right voltage, $E_ct$, and the solution adds the factor 2, one coercive voltage for each direction of switching. The discarded scale $P_st/\varepsilon$ takes over when the polarization is weak. What scaling missed is the write condition: a large $P_s$ is of no use if the interlayer cannot carry the displacement needed to switch enough of it.

The argument that the field stays at $\pm E_c$ can be tested without assuming it. In a numerical gate sweep, 10 000 identical bistable domains were flipped one at a time in the laterally averaged field they jointly produce, and the threshold was read from the surface potential. The tolerance on voltages was 6 mV.

- A sweep between $\pm4$ V gave thresholds of $-0.117$ V and 1.881 V, a window of 1.998 V.
- Sweeps between $\pm5$ V gave 0.999 V for a 5 nm film, 1.998 V without the interlayer, and 1.999 V with $N_A=10^{18}$ cm$^{-3}$, one parameter being changed at a time.
- A mixed history with turning points 0, 2.5, −1.5, 3, −2.5, 2, −1.8, 4, −4 and 4 V produced no threshold outside the range from $-0.117$ V to 1.881 V.
- Writes stopped at 10 MV/cm in the interlayer, at gate voltages of 3.08 V and −2.25 V, gave 0.602 V.

The $\pm4$ V sweep reaches the full window by putting 18.9 and −27.0 MV/cm across the interlayer, far above the assumed breakdown field. These write voltages and fields rest on Boltzmann carriers, although at 10 MV/cm the surface density comes out near 50 times the band density of states. With both band densities of states near $3\times10^{19}$ cm$^{-3}$, Fermi–Dirac statistics change the gate voltages to about 3.17 V and −2.33 V and the fields to about 17 and −25 MV/cm, and quantum confinement, not included here, would shift them further. The window formulas depend only on the displacement reached and are not affected, but windows quoted at fixed write voltage are: the 1.59 V and 1.03 V for the thicker interlayers become about 1.50 V and 0.90 V.

## Real gate stacks

The parameters are roughly those of doped hafnium oxide on silicon, though polarization and coercive field vary considerably with composition and processing. One assumption that can fail in such devices, with a large effect on the result, is the absence of trapping. Suppose that a sheet of electrons, $-Q$ per area, sits between ferroelectric and interlayer after the positive write, and a sheet $+Q$ after the negative one. By Gauss's law the displacement in the ferroelectric at threshold becomes $D_{th}+Q$ and $D_{th}-Q$. For a saturated film the low threshold begins to move when $D_{th}+Q$ exceeds $P_s-\varepsilon E_c$, at

$$Q=20-2.656-0.166=17.18\ \text{µC/cm}^2,$$

or $1.07\times10^{14}$ charges per cm². Once both fields have left $\pm E_c$, they are $(D_{th}+Q-P_s)/\varepsilon$ and $(D_{th}-Q+P_s)/\varepsilon$, and $M=2(P_s-Q)t/\varepsilon$. With 95 % of $P_s$ compensated the window is 0.75 V; with 80 % it is still 2.0 V, but only if the write puts at least 15.9 MV/cm across the interlayer, as without traps. Trapping lowers the interlayer field needed to saturate the film: saturation needs $P_s+\varepsilon E_c=22.66$ µC/cm² in the ferroelectric, but with $Q=19$ µC/cm² the interlayer carries only the remaining 3.66 µC/cm², or 10.6 MV/cm, just above the assumed breakdown limit. This does not widen the window. If the same $Q$ is present at the end of an unsaturated write and at threshold, the write leaves $P=D_m+Q-\varepsilon E_c$, the ferroelectric carries $D_{th}+Q$ at threshold, and $Q$ cancels: equation (4) holds unchanged, with $D_m$ the displacement in the interlayer. At 10 MV/cm the window stays at 0.60 V up to $Q=P_s+\varepsilon E_c-D_m=19.20$ µC/cm² and shrinks as $2(P_s-Q)t/\varepsilon$ beyond. It widens only if charge is released between write and read, by $2t/\varepsilon$ per unit of released charge until a field reaches $\pm E_c$: a drop from 16 to 15 µC/cm² gives 1.35 V. The window of a real stack thus depends on the rates of trapping and release, which this model does not describe. Compensating charge at this boundary cannot lift the window above $2E_ct$: the interlayer still carries $D_{th}$ at both thresholds, so equation (2) holds, and $Q>0$ pushes neither field beyond $\pm E_c$ in the direction that would widen the window. Charge trapped inside the interlayer adds its own voltage to equation (1). Compensating charge there narrows the window, and charge of the opposite sign can lift it above the bound. A sheet inside the ferroelectric leaves the bound intact as long as $|D|<P_s+\varepsilon E_c$ on both sides of it, since the field there still cannot pass $\pm E_c$.

The model also takes one uniform field for a partly switched film. At the low threshold 57 % of the domains point up, and the average is meaningful only if the domains are much narrower than the stack is thick. For stripes of $\pm P_s$ over depleted silicon, linear electrostatics gives a lateral variation of 0.01 V in surface potential and 0.5 MV/cm in the film-averaged field at a period of 2 nm, but about 2.3 V and 4.5 MV/cm at a period of 20 nm. In the latter case the uniform-field results of this text do not apply.

A real loop is also not square. If the switching fields have a Gaussian spread of 20 % of $E_c$ and the film is saturated, the window falls to 1.94 V, a loss of about 3 %. The reason is that threshold on the downward sweep requires $P=D_{th}+\varepsilon|E|>0$. Fewer than half of the domains have then switched down, which happens at a field slightly weaker than $E_c$. Saturation is out of reach in this stack, since switching 99 % of the domains would take about 68 MV/cm in the interlayer. For unsaturated writes the same spread is a large effect. If each domain has one switching field for both directions, the $\pm4$ V writes give about 1.45 V instead of 2.0 V, and writes stopped at 10 MV/cm give 0.8 to 1.0 V instead of 0.60 V, depending on the initial state of the film.

Retention is a separate concern. After the $\pm4$ V writes, the ferroelectric at zero gate voltage still carries $-0.999$ and $+1.000$ MV/cm, which is the coercive field within the resolution of the sweep. Both fields oppose the stored polarization, and part of it has already switched back on the return to zero: $P$ goes from 3.9 to 2.9 µC/cm² in one state and from −6.7 to −5.3 µC/cm² in the other, where the interlayer still carries −7.7 MV/cm at rest. Writes stopped at 10 MV/cm leave only −0.27 and +0.20 MV/cm in the ferroelectric. The ideal domains stay put there, but domains with a lower switching field, or switching that proceeds slowly below $E_c$, would let part of the stored state decay.

## Computed values

```
ferroelectric thickness: 10.0 nm
coercive field: 1.00 MV/cm
switchable polarization P_s: 20.0 uC/cm2
ferroelectric relative permittivity: 30.0 (none)
SiO2 interlayer thickness: 1.0 nm
SiO2 relative permittivity: 3.9 (none)
silicon relative permittivity: 11.7 (none)
acceptor density: 1.0e+17 cm^-3
intrinsic density (rough): 1.0e+10 cm^-3
temperature: 300 K
flat-band voltage: 0.0 V
number of domains: 10000 (none)
test tolerance on voltages: 6.0 mV
threshold surface potential: 0.833 V
threshold displacement D_th: 0.166 uC/cm2
interlayer voltage at threshold: 0.048 V
background displacement eps*E_c: 2.656 uC/cm2
E_c times thickness: 1.000 V
formula, low threshold: -0.118 V
formula, high threshold: 1.882 V
formula, window 2*E_c*t: 2.000 V
sweep amplitude, main case: 4.0 V
domain sweep, low threshold: -0.117 V
domain sweep, high threshold: 1.881 V
domain sweep, window: 1.998 V
window, 5 nm ferroelectric: 0.999 V
window, no interlayer: 1.998 V
window, acceptors 1e18 cm^-3: 1.999 V
window, P_s = 1 uC/cm2: 0.753 V
mixed history, lowest threshold: -0.117 V
mixed history, highest threshold: 1.881 V
interlayer field at +4 V write: 18.9 MV/cm
interlayer field at -4 V write: -27.0 MV/cm
write displacement for full window: 5.479 uC/cm2
its interlayer field: 15.9 MV/cm
its positive gate voltage: 3.69 V
SiO2 breakdown field (rough): 10 MV/cm
displacement at breakdown: 3.453 uC/cm2
gate voltage at breakdown, positive: 3.08 V
gate voltage at breakdown, negative: -2.25 V
formula, breakdown-limited window: 0.600 V
domain sweep, breakdown-limited window: 0.602 V
trapped charge where window shrinks: 17.18 uC/cm2
same as number density: 1.07e+14 cm^-2
window, 80 % of P_s trapped: 1.998 V
window, 95 % of P_s trapped: 0.753 V
window, 20 % coercive-field spread: 1.935 V
field at 0 V after positive write: -0.999 MV/cm
field at 0 V after negative write: 1.000 MV/cm
```
